# The 002 Structure Factor of AlGaAs and Its Sensitivity to Aluminium: a numerical check

```python
# Result under test: for random Al_xGa_(1-x)As (zincblende),
#   F_002 = -4 (Delta + x D),  Delta = f_As - f_Ga,  D = f_Ga - f_Al,
# and its relative intensity change with x is large because Delta is small.
# f: atomic scattering factor in electrons, q = 4 pi / a for 002, a: lattice
# parameter, x: Al fraction. 004 has the sum f_III + f_As in place of a difference.
# Free-atom densities: unrestricted Hartree-Fock; dispersion terms: rough inputs.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf, dft

rng = np.random.default_rng(7)
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
re_nm = const.physical_constants['classical electron radius'][0] * 1e9

# ---------- inputs (rough typical values) ----------
a_nm, lam_nm, thick_nm, x0 = 0.565, 0.154, 1000.0, 0.30
misfit_AlAs, strain_factor = 0.0014, 1.9
disp = {'Al': 0.2 + 0.2j, 'Ga': -1.3 + 0.8j, 'As': -0.9 + 1.0j}
scale_error, counts_per_e2 = 0.05, 10.0
moved_charge, bond_charge, bond_pos = 0.2, 0.1, 0.6
dB_nm2 = 0.001
q2 = 4 * np.pi / (a_nm / bohr_nm)      # 002, inverse bohr
q4 = 2 * q2                            # 004


def atom_density(symbol, spin, relativistic):
    """Return grid points, radii, weighted density, weighted top-orbital density."""
    mol = gto.M(atom=symbol + ' 0 0 0', basis='unc-def2tzvp', spin=spin, verbose=0)
    mf = scf.UHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel()
    if not mf.converged:
        start = (mf.mo_coeff, mf.mo_occ)
        mf = mf.newton()
        mf.kernel(*start)
    assert mf.converged
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = mol.eval_gto('GTOval_sph', grid.coords)
    dm = np.asarray(mf.make_rdm1())
    dm = dm[0] + dm[1]
    rho = np.sum((ao @ dm) * ao, axis=1)
    occupied = np.where(np.asarray(mf.mo_occ[0]) > 0.5)[0]
    top = occupied[np.argmax(np.asarray(mf.mo_energy[0])[occupied])]
    orb = ao @ np.asarray(mf.mo_coeff[0])[:, top]
    r = np.linalg.norm(grid.coords, axis=1)
    return grid.coords, r, grid.weights * rho, grid.weights * orb**2, grid.weights


def form_factor(r, weighted_density, q):
    return float(np.sum(weighted_density * np.sinc(q * r / np.pi)))


spins = {'Al': 1, 'Ga': 1, 'As': 3}
charge = {'Al': 13, 'Ga': 31, 'As': 33}
atoms = {s: atom_density(s, spins[s], False) for s in spins}
atoms_rel = {s: atom_density(s, spins[s], True) for s in spins}


def f0(symbol, q, table=atoms):
    return form_factor(table[symbol][1], table[symbol][2], q)


# ---------- tests of the form factors ----------
for s in spins:
    assert abs(f0(s, 0.0) - charge[s]) < 2e-3
coords, r_ga, wrho_ga, _, w_ga = atoms['Ga']
hydrogen = form_factor(r_ga, w_ga * np.exp(-2 * r_ga) / np.pi, q2)
assert abs(hydrogen - (1 + q2**2 / 4)**-2) < 1e-4
# average of plane-wave integrals along the cubic axes removes the p-shell anisotropy
plane = np.mean([np.sum(wrho_ga * np.cos(q2 * coords[:, k])) for k in range(3)])
assert abs(plane - f0('Ga', q2)) < 5e-3

# ---------- crystal: explicit eight-atom sum ----------
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])


def cell_sum(hkl, f_three, f_as):
    h = np.array(hkl)
    return (f_three * np.exp(2j * np.pi * fcc @ h).sum()
            + f_as * np.exp(2j * np.pi * (fcc + 0.25) @ h).sum())


# Fourier integral of a periodic density of Gaussian atoms, unit cell edge 1
n = 32
u = np.arange(n) / n
density = np.zeros((n, n, n))
for shift, number, width in ((0.0, 20.0, 0.07), (0.25, 33.0, 0.06)):
    for site in fcc + shift:
        line = [sum(np.exp(-(u - c + m)**2 / (2 * width**2)) for m in range(-3, 4))
                / (width * np.sqrt(2 * np.pi)) for c in site]
        density += number * np.einsum('i,j,k->ijk', *line)
for order, sign in ((2, -1), (4, 1)):
    integral = np.mean(density * np.exp(2j * np.pi * order * u)[None, None, :])
    g = 2 * np.pi * order
    expected = 4 * (20 * np.exp(-(g * .07)**2 / 2)
                    + sign * 33 * np.exp(-(g * .06)**2 / 2))
    assert abs(integral - expected) < 1e-6

f2 = {s: f0(s, q2) + disp[s] for s in spins}
f4 = {s: f0(s, q4) + disp[s] for s in spins}
Delta, D = f2['As'] - f2['Ga'], f2['Ga'] - f2['Al']
D4 = f4['Ga'] - f4['Al']


def F_explicit(order, x):
    f = f2 if order == 2 else f4
    return cell_sum((0, 0, order), x * f['Al'] + (1 - x) * f['Ga'], f['As'])


def F002(x):
    return -4 * (Delta + x * D)


def F004(x):
    return 4 * (f4['Ga'] + f4['As'] - x * D4)


for x in (0.0, 0.3, 1.0):
    assert abs(F002(x) - F_explicit(2, x)) < 1e-9
    assert abs(F004(x) - F_explicit(4, x)) < 1e-9


def S002(x):
    G = Delta + x * D
    return 2 * (np.conj(D) * G).real / abs(G)**2


def S004(x):
    P = f4['Ga'] + f4['As'] - x * D4
    return -2 * (np.conj(D4) * P).real / abs(P)**2


step = 1e-4
for x in (0.05, 0.3, 0.8):
    for order, formula in ((2, S002), (4, S004)):
        numeric = (np.log(abs(F_explicit(order, x + step))**2)
                   - np.log(abs(F_explicit(order, x - step))**2)) / (2 * step)
        assert abs(numeric / formula(x) - 1) < 1e-4
x_min = -(np.conj(D) * Delta).real / abs(D)**2
assert x_min < 0
scan = np.linspace(0, 1, 2001)
I2 = np.array([abs(F_explicit(2, x))**2 for x in scan])
I4 = np.array([abs(F_explicit(4, x))**2 for x in scan])
assert np.all(np.diff(I2) > 0) and np.all(np.diff(I4) < 0)
assert S002(x0) > 3 * abs(S004(x0))

# ---------- random alloy: Bragg and diffuse parts from sampled crystals ----------
L = 4
cells = np.array([[i, j, k] for i in range(L) for j in range(L) for k in range(L)])
sites = (cells[:, None, :] + fcc[None, :, :]).reshape(-1, 3)
N = len(sites)
is_al = rng.random((4000, N)) < x0
f_sites = np.where(is_al, f2['Al'], f2['Ga'])
for lz, bragg, tol in ((2.0, 1, 0.01), (2.25, 0, 0.08)):
    ph3 = np.exp(2j * np.pi * lz * sites[:, 2])
    ph5 = np.exp(2j * np.pi * lz * (sites[:, 2] + 0.25))
    sampled = np.mean(abs(f_sites @ ph3 + f2['As'] * ph5.sum())**2)
    theory = bragg * N**2 * abs(Delta + x0 * D)**2 + N * x0 * (1 - x0) * abs(D)**2
    assert abs(sampled / theory - 1) < tol

# ---------- counting noise ----------
sigma = {}
for order, I, F in ((2, I2, F002), (4, I4, F004)):
    slope = abs(abs(F(x0 + step)) - abs(F(x0 - step))) / (2 * step)
    sigma[order] = 1 / (2 * np.sqrt(counts_per_e2) * slope)
    counts = rng.poisson(counts_per_e2 * abs(F(x0))**2, 20000) / counts_per_e2
    found = np.interp(counts, I, scan) if order == 2 else \
        np.interp(counts, I[::-1], scan[::-1])
    assert abs(np.std(found) / sigma[order] - 1) < 0.04

# ---------- reflected amplitude of a layer, checked by an exact Fresnel slab ----------
V = a_nm**3
sin2, sin4 = lam_nm / a_nm, 2 * lam_nm / a_nm


def layer_amplitude(F_abs, t, sin_theta):
    return re_nm * lam_nm * F_abs * t / (V * sin_theta)


kz = 2 * np.pi * sin2 / lam_nm
kz_in = np.sqrt(kz**2 - 4 * np.pi * re_nm * 100 / V)
r12, phase = (kz - kz_in) / (kz + kz_in), np.exp(2j * kz_in * 1e-3)
slab = abs(r12 * (1 - phase) / (1 - r12**2 * phase))
assert abs(slab / layer_amplitude(100, 1e-3, sin2) - 1) < 1e-3
amp2 = layer_amplitude(abs(F002(x0)), thick_nm, sin2)
amp4 = layer_amplitude(abs(F004(x0)), thick_nm, sin4)
f_imag = 4 * (x0 * disp['Al'] + (1 - x0) * disp['Ga'] + disp['As']).imag
mu = 2 * re_nm * lam_nm * f_imag / V
absorb = 2 * mu * thick_nm / sin2

# ---------- neglected effects, as changes of the contrast f_As - f_III ----------


def contrast0(q, table=atoms):
    return (f0('As', q, table) - x0 * f0('Al', q, table)
            - (1 - x0) * f0('Ga', q, table))


eta_disp = (disp['As'] - x0 * disp['Al'] - (1 - x0) * disp['Ga']).real
eta_rel = contrast0(q2, atoms_rel) - contrast0(q2)
f4p = {s: form_factor(atoms[s][1], atoms[s][3], q2) for s in ('Ga', 'As')}
eta_transfer = moved_charge * (f4p['Ga'] + f4p['As'])
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def bond_sum(t):
    pts = (fcc[:, None, :] + t * directions[None, :, :]).reshape(-1, 3)
    return bond_charge * np.exp(4j * np.pi * pts[:, 2]).sum()


assert abs(bond_sum(0.5)) < 1e-12
assert abs(bond_sum(bond_pos) - 16 * bond_charge * np.cos(np.pi * bond_pos)) < 1e-12
eta_bond = -bond_sum(bond_pos).real / 4
f_three = (x0 * f2['Al'] + (1 - x0) * f2['Ga']).real
eta_thermal = f_three * (1 - np.exp(-dB_nm2 / a_nm**2))
perp_misfit = x0 * misfit_AlAs * strain_factor
eta_lattice = contrast0(q2 / (1 + perp_misfit)) - contrast0(q2)

# shift of the inferred composition caused by an unmodelled contrast eta
eta = eta_bond
target = abs(Delta + eta + x0 * D)**2
shift_abs = brentq(lambda x: abs(Delta + x * D)**2 - target, 0, 1) - x0
assert abs(shift_abs / (eta / D.real) - 1) < 0.05
ratio_true = target / abs(Delta + eta)**2
shift_ref = brentq(lambda x: abs(Delta + x * D)**2 / abs(Delta)**2 - ratio_true,
                   0, 1) - x0
assert abs(shift_ref / (-x0 * eta / (Delta.real + eta)) - 1) < 0.10
R = abs(F002(x0) / F002(0))**2
x_simple = abs(Delta) * (np.sqrt(R) - 1) / D.real
assert abs(x_simple - x0) < 0.01

# ---------- output ----------
print(f"a = {a_nm} nm, wavelength = {lam_nm} nm, layer = {thick_nm:.0f} nm, x = {x0}")
print(f"q(002) = {q2 / bohr_nm:.2f} 1/nm, sin(theta): 002 {sin2:.4f}, 004 {sin4:.4f}")
for s in spins:
    print(f"{s}: f0(002) = {f0(s, q2):.3f}, f0(004) = {f0(s, q4):.3f} e, "
          f"f'+if'' = {disp[s].real:+.1f}{disp[s].imag:+.1f}i e (rough)")
print(f"Delta(002) = {Delta.real:.3f}{Delta.imag:+.3f}i e")
print(f"D(002) = {D.real:.3f}{D.imag:+.3f}i e")
print(f"D(004) = {D4.real:.3f}{D4.imag:+.3f}i e")
print(f"x at minimum of |F002|^2 = {x_min:.3f}")
print("x, |F002| (e), |F004| (e), I002/I002(GaAs), I004/I004(GaAs)")
for x in (0.0, 0.1, 0.2, 0.3, 0.5, 1.0):
    print(f"{x:.1f}  {abs(F002(x)):.2f}  {abs(F004(x)):.2f}  "
          f"{abs(F002(x) / F002(0))**2:.3f}  {abs(F004(x) / F004(0))**2:.3f}")
for x in (0.0, x0):
    print(f"dlnI/dx at x={x:.1f}: 002 {S002(x):.2f}, 004 {S004(x):.3f}, "
          f"size ratio {S002(x) / abs(S004(x)):.1f}")
print(f"Scale error {100 * scale_error:.0f}%: dx(002) = {scale_error / S002(x0):.4f}, "
      f"dx(004) = {scale_error / abs(S004(x0)):.4f}")
print(f"Counting, C = {counts_per_e2:.0f} counts/e^2: sigma_x(002) = {sigma[2]:.5f}, "
      f"sigma_x(004) = {sigma[4]:.5f}")
print(f"x from simple GaAs-ratio inversion = {x_simple:.4f}")
print("Contrast changes at x = 0.3, in electrons:")
print(f"  total contrast, real part: {(Delta + x0 * D).real:.3f}")
print(f"  dispersion f' (included): {eta_disp:+.3f}")
print(f"  scalar relativity: {eta_rel:+.4f}")
print(f"  4p form factors: Ga {f4p['Ga']:.4f}, As {f4p['As']:.4f}")
print(f"  frozen-orbital transfer of {moved_charge} e to As: {eta_transfer:+.4f}")
print(f"  bond charge {bond_charge} e at fraction {bond_pos}: {eta_bond:+.4f}")
print(f"  thermal B(III)-B(As) = {dB_nm2} nm^2: {eta_thermal:+.4f}")
print(f"  lattice parameter change: {eta_lattice:+.5f}")
print(f"Bond-charge shift of x: absolute {shift_abs:+.4f}, GaAs reference {shift_ref:+.4f}")
print(f"Kinematic peak amplitude: 002 {amp2:.3f}, 004 {amp4:.3f}")
print(f"Its square: 002 {amp2**2:.4f}, 004 {amp4**2:.3f}")
print(f"Attenuation length = {1 / mu / 1000:.1f} um, 2 mu t/sin(theta) = {absorb:.3f}")
print(f"Rough inputs: AlAs misfit {100 * misfit_AlAs:.2f}%, strain factor {strain_factor}")
print(f"Layer-substrate separation dq/q = {100 * perp_misfit:.3f}%, "
      f"peak width d/t = {100 * a_nm / 2 / thick_nm:.3f}%")
print("PASS")
```

Printed output:

```
a = 0.565 nm, wavelength = 0.154 nm, layer = 1000 nm, x = 0.3
q(002) = 22.24 1/nm, sin(theta): 002 0.2726, 004 0.5451
Al: f0(002) = 9.536, f0(004) = 7.269 e, f'+if'' = +0.2+0.2i e (rough)
Ga: f0(002) = 25.748, f0(004) = 19.701 e, f'+if'' = -1.3+0.8i e (rough)
As: f0(002) = 27.139, f0(004) = 21.029 e, f'+if'' = -0.9+1.0i e (rough)
Delta(002) = 1.791+0.200i e
D(002) = 14.712+0.600i e
D(004) = 10.932+0.600i e
x at minimum of |F002|^2 = -0.122
x, |F002| (e), |F004| (e), I002/I002(GaAs), I004/I004(GaAs)
0.0  7.21  154.29  1.000  1.000
0.1  13.09  149.91  3.298  0.944
0.2  18.98  145.53  6.930  0.890
0.3  24.87  141.15  11.898  0.837
0.5  36.64  132.39  25.839  0.736
1.0  66.09  110.49  84.057  0.513
dlnI/dx at x=0.0: 002 16.30, 004 -0.568, size ratio 28.7
dlnI/dx at x=0.3: 002 4.74, 004 -0.621, size ratio 7.6
Scale error 5%: dx(002) = 0.0106, dx(004) = 0.0806
Counting, C = 10 counts/e^2: sigma_x(002) = 0.00269, sigma_x(004) = 0.00361
x from simple GaAs-ratio inversion = 0.3000
Contrast changes at x = 0.3, in electrons:
  total contrast, real part: 6.205
  dispersion f' (included): -0.050
  scalar relativity: +0.0197
  4p form factors: Ga 0.0322, As 0.1764
  frozen-orbital transfer of 0.2 e to As: +0.0417
  bond charge 0.1 e at fraction 0.6: +0.1236
  thermal B(III)-B(As) = 0.001 nm^2: +0.0627
  lattice parameter change: +0.00150
Bond-charge shift of x: absolute +0.0084, GaAs reference -0.0191
Kinematic peak amplitude: 002 0.219, 004 0.623
Its square: 002 0.0482, 004 0.388
Attenuation length = 32.1 um, 2 mu t/sin(theta) = 0.229
Rough inputs: AlAs misfit 0.14%, strain factor 1.9
Layer-substrate separation dq/q = 0.080%, peak width d/t = 0.028%
PASS
```
